# Open-circuit voltage and external luminescence efficiency of a thermophotovoltaic cell, part 2

The problem is to derive the open-circuit voltage of a planar p-type cell at temperature $T$, with a junction in front and a mirror behind:

$$V_{oc}=\frac{kT}{q}\ln\!\left(1+\eta\,\frac{J_{sc}}{J_{em,0}}\right),\qquad J_{em,0}=q\int Q(E)\,\phi_{bb}(E)\,dE .$$

Here $q$ is the elementary charge, $J_{sc}$ the short-circuit current density, $Q(E)$ the quantum efficiency at photon energy $E$ for uniform light from the front hemisphere, and $\phi_{bb}(E)$ the blackbody photon flux at the cell temperature. The external luminescence efficiency $\eta$ is emitted photon current over injected current, measured in the dark at injected current $J_{sc}$. The radiative limit, $\eta=1$, is

$$V_{rad}=\frac{kT}{q}\ln\!\left(1+\frac{J_{sc}}{J_{em,0}}\right).$$

For $\eta J_{sc}/J_{em,0}\gg1$ this gives the "bare logarithm":

$$V_{oc}=V_{rad}-\frac{kT}{q}\ln\frac1\eta .$$

The absorber is divided into thin slabs $i$, with rates per unit area. The electron density $n$ stays far below the doping density (low injection), $p$ is the hole density and $n_*$ the intrinsic density. In each slab $u_i$ is the value of $np/n_*^2-1$; at the junction, at voltage $V$, it is $u_J$. The matrix in $M\mathbf u=\mathbf G+\mathbf C\,u_J$ is

$$M_{ii}=\sum_{j\ne i}(W_{ij}+X_{ij})+\ell_i+m_i+r_i+C_i,\qquad M_{ij}=-(W_{ij}+X_{ij})\quad(i\neq j).$$

$W_{ij}$ and $X_{ij}$ are the symmetric exchange rates by diffusion and by photons, and $\ell_i=\int\phi_{bb}g_i\,dE$, where $g_i(E)$ is the probability that a photon from a uniformly bright hemisphere is absorbed in slab $i$. Reciprocity between collection and dark emission $\phi_{em}$ reads

$$Q(E)=\mathbf C^{\mathsf T}M^{-1}\mathbf g(E),$$

$$\phi_{em}(E)=Q(E)\,\phi_{bb}(E)\left(e^{qV/kT}-1\right).$$

The "cell with poor collection" has a lifetime of 1 ns, a diffusivity of 5 cm²/s and a back-surface recombination velocity of $10^5$ cm/s. An added one-way flow of excess electrons away from its junction, at $10^5$ cm/s, made the emission exceed the reciprocity value by up to 171 %.

## Second half: from reciprocity to the open-circuit voltage

The first half described an absorber by the relative excess $u_i$ of the product $np$ in each slab, with $u_J=e^{qV/kT}-1$ at the junction. The steady state is $M\mathbf u=\mathbf G+\mathbf Cu_J$, where $M$ is symmetric, $\mathbf G$ is the generation by excess light and $\mathbf C$ is the coupling to the junction. The coefficients $\ell_i$, $m_i$ and $r_i$ describe loss by emission through the front, by absorption in the mirror and by non-radiative recombination. The vector $\mathbf f=M^{-1}\mathbf C$ gives the collection probabilities. Emission in the dark is $Q\phi_{bb}u_J$ per unit energy, so the emitted photon current density, multiplied by $q$, is $J_{em,0}u_J$ with $J_{em,0}=q\int Q\phi_{bb}\,dE$.

The current density that the illuminated absorber delivers is the net flow of electrons into the junction. Inserting $\mathbf u=M^{-1}\mathbf G+\mathbf f\,u_J$ gives

$$J=q\sum_iC_i(u_i-u_J)=q\,\mathbf C^{\mathsf T}M^{-1}\mathbf G-q\,u_J\Big(\sum_iC_i-\mathbf C^{\mathsf T}\mathbf f\Big).$$

The first term does not depend on voltage and is $J_{sc}$. The second does not depend on light. Photocurrent and dark current therefore superpose, as a consequence of linearity.

The bracket can be put in a more telling form. Let $\mathbf 1$ be the vector with all components equal to one. The exchange terms cancel in each row sum of $M$, so $M\mathbf 1=\mathbf L+\mathbf C$ with $L_i=\ell_i+m_i+r_i$. Multiplying by $\mathbf C^{\mathsf T}M^{-1}=\mathbf f^{\mathsf T}$ from the left gives $\sum_iC_i=\mathbf f^{\mathsf T}\mathbf L+\mathbf f^{\mathsf T}\mathbf C$, and the dark current of the absorber is

$$J_{01}u_J,\qquad J_{01}=q\sum_i(\ell_i+m_i+r_i)f_i .$$

The first part of the sum is $q\sum_i\ell_if_i=q\int\phi_{bb}\,\mathbf g^{\mathsf T}\mathbf f\,dE=J_{em,0}$. The exchange rates $X_{ij}$ do not appear as losses, because a photon that is reabsorbed makes a new electron. No $f_i$ can be negative: in the slab where $f$ was lowest and negative, exchange could only bring excitation in and the loss terms would have the wrong sign, so the balance could not hold. Hence $J_{em,0}\le J_{01}$.

A real junction adds recombination through defects in its depletion region. Where $n=p=n_*y$ with $y=e^{qV/2kT}$, defects near midgap with equal lifetimes $\tau$ for both carriers give the rate

$$\frac{np-n_*^2}{\tau(n+p+2n_*)}=\frac{n_*(y^2-1)}{2\tau(y+1)}=\frac{n_*}{2\tau}(y-1).$$

Over an effective width $w$, taken as constant, this is a current density $J_{02}(e^{qV/2kT}-1)$ with $J_{02}=qn_*w/2\tau$. It vanishes at $V=0$ and is assumed not to depend on the light. The total is

$$J(V)=J_{sc}-J_{dark}(V),\qquad J_{dark}(V)=J_{01}\left(e^{qV/kT}-1\right)+J_{02}\left(e^{qV/2kT}-1\right).$$

The external luminescence efficiency at voltage $V$ is the ratio of emitted to injected current in the dark,

$$\eta(V)=\frac{J_{em,0}\left(e^{qV/kT}-1\right)}{J_{dark}(V)}\le1 .$$

At open circuit $J=0$, so $J_{dark}(V_{oc})=J_{sc}$. The voltage $V_{oc}$ is thus the one at which the dark cell takes up the injected current $J_{sc}$, and $\eta$ must be read there. Substituting $J_{dark}=J_{sc}$ in its definition gives

$$J_{em,0}\left(e^{qV_{oc}/kT}-1\right)=\eta J_{sc}.$$

Solving for the exponential and taking the logarithm yields the result stated at the start. With $x=J_{sc}/J_{em,0}$ the distance from the radiative limit is

$$V_{rad}-V_{oc}=\frac{kT}{q}\ln\frac{1+x}{1+\eta x}
=\frac{kT}{q}\left[\ln\frac1\eta+\ln\!\left(1+\frac1x\right)-\ln\!\left(1+\frac1{\eta x}\right)\right],$$

where $1+x=x(1+1/x)$ and $1+\eta x=\eta x(1+1/\eta x)$ were used. Since $1/\eta x\ge1/x$, the last two terms together are never positive, and the bare logarithm never understates the loss. They vanish for $\eta x\gg1$. In the opposite limit, $\eta x\ll1$, the voltage is $V_{oc}\approx(kT/q)\,\eta x$, proportional to the light.

If collection depends on voltage, the photocurrent at open circuit is some $J_{ph}(V_{oc})$ instead of $J_{sc}$. The same steps then hold with $J_{ph}(V_{oc})$ in place of $J_{sc}$, both in the formula and as the current at which $\eta$ is read, provided that $J_{em,0}$ is computed from the quantum efficiency at $V_{oc}$. The dark emission follows the collection at the applied voltage, not the collection at short circuit. This extension requires that the equations stay linear in $\mathbf u$ and symmetric at each voltage, with coefficients set by the junction voltage alone. It does not cover high injection or series resistance: with 0.02 Ω cm² added to the cell computed below, the small-signal quantum efficiency at $V_{oc}$ would misplace the voltage by 3 to 4 mV.

A numerical case in the regime of an InGaAs cell lattice-matched to InP shows the sizes. The cell has a gap $E_g$ of 0.74 eV, a thickness of 2.0 µm, an index of 3.5, a mirror reflectance of 0.95 and a temperature of 300 K. The absorption coefficient above the gap is $3.5\times10^4\sqrt{(E-E_g)/\text{eV}}$ cm⁻¹. The doping is $2\times10^{17}$ cm⁻³, the lifetime 200 ns, the Auger coefficient $10^{-28}$ cm⁶/s, the diffusivity 100 cm²/s, the back-surface recombination velocity 100 cm/s and the width $w$ 0.10 µm. This width is larger than a real junction of this doping would have. Defects there act strongly only where $n$ and $p$ are comparable, in a layer of roughly 0.01 to 0.03 µm. Since $J_{02}$ depends only on $w/\tau$, the value chosen stands for a defective junction, for example a layer of 0.02 µm with a lifetime of 40 ns. Effective densities of states of $2.1\times10^{17}$ and $7.7\times10^{18}$ cm⁻³ give $n_*=7.7\times10^{11}$ cm⁻³. The cell faces an emitter at 1300 K that fills its hemisphere and has emissivity 0.9 above the gap. Emission below the gap is not absorbed in this model, so at fixed cell temperature it has no influence on the voltage.

The currents are $J_{sc}=1.497$ A/cm² and $J_{em,0}=7.048\times10^{-11}$ A/cm², and the efficiency is $\eta=0.0631$. With $kT/q=25.85$ mV,

$$V_{rad}=25.85\ \text{mV}\times\ln(2.124\times10^{10})=614.7\ \text{mV},$$

$$\frac{kT}{q}\ln\frac1\eta=25.85\ \text{mV}\times\ln\frac1{0.0631}=71.4\ \text{mV},$$

$$V_{oc}=614.7-71.4=543.3\ \text{mV}\quad(0.543\ \text{V}).$$

The formula was tested against the voltage at which the terminal current of the illuminated cell passes through zero. That voltage is also 543.3 mV. Tenths of a millivolt serve here to compare calculations within the model; they are not a forecast for a device.

In the dark, at the voltage $V_{oc}$, the injected current $J_{sc}$ divides as follows: 42.9 % is lost to defects in the absorber, 34.3 % to Auger recombination, 7.6 % to defects in the junction, 4.7 % to the mirror and 4.3 % to the back surface, and 6.3 % leaves as light. The small last share does not mean that radiative recombination is weak. The absorption data imply a radiative coefficient of $2.35\times10^{-10}$ cm³/s, hence a radiative rate of $4.7\times10^7$ s⁻¹ per electron at this doping, against $5\times10^6$ s⁻¹ for defects and $4\times10^6$ s⁻¹ for Auger recombination. About 84 % of the recombination events in the bulk therefore emit a photon. Most of these photons are reabsorbed, and each new electron is again exposed to the other losses.

The shares tell what a repair is worth. If a loss with share $s$ is removed and the others keep their coefficients and spatial profile, the current at the old voltage is $(1-s)J_{sc}$. It must grow back to $J_{sc}$, which raises $V_{oc}$ by $(kT/q)\ln[1/(1-s)]$ if the remaining losses grow as $e^{qV/kT}$. Removing both kinds of defect loss, $s=0.505$, would gain about 18 mV. A perfect mirror, by the same estimate with $s=0.047$, gains about 1.2 mV. The full calculation gives 1.4 mV. The estimate leaves out the changes that the mirror makes in $J_{sc}$ and in the emission, and also the slower growth of the junction loss with voltage. The mirror becomes important once the material is good. If emission and mirror absorption were the only losses left, in their present proportion, $\eta$ would be $6.31/(6.31+4.67)=0.57$, and the mirror alone would cost 14 mV.

With a perfect mirror and no non-radiative loss the calculation returns $\eta=1$, as it must, and $V_{oc}=614.6$ mV. This differs from the $V_{rad}$ of the actual cell by 0.2 mV, because $V_{rad}$ keeps the actual $Q$ and $J_{sc}$. The distinction is larger in the cell with poor collection from the first half, computed without junction loss. Its $V_{rad}$ is 620.7 mV, higher than that of the good cell, while its $V_{oc}$ is 435.9 mV. Poor collection has lowered $J_{em,0}$ by a larger factor than $J_{sc}$. A high $V_{rad}$ is therefore no proof of a good cell.

The current at which $\eta$ is measured matters. At an injected current of 1 mA/cm² the main cell has $\eta=0.0061$, and this value in the formula would give 483 mV, which is 60 mV too low. The ratio of junction loss to absorber loss falls as $e^{-qV/2kT}$ with rising voltage, so this defective junction dominates at low current. The size of the error depends on the junction: if its lifetime were the 200 ns of the absorber and its width 0.01 to 0.03 µm, the error would be only about 8 to 22 mV. The kind of measurement matters too. Photoluminescence at open circuit comes from the excess $\mathbf f\,u_J$ and, in addition, from the excess $M^{-1}\mathbf G$ that the light maintains even at short circuit. In the cell with poor collection, emitted over absorbed photons at open circuit is $6.7\times10^{-4}$, while the efficiency under injection is $7.9\times10^{-4}$. The first value is lower in spite of the additional emission, because it is divided by all absorbed photons, and many of their electrons are not collected at short circuit. Using it in the formula makes the voltage 4.1 mV too low.

Apart from the junction loss, which is chosen large, the parameters are rough typical values for this material, and a current of the order of 1 A/cm² belongs to the regime of thermophotovoltaic operation. Two idealizations raise the current: an emitter that fills the whole hemisphere and a front surface without reflection. An emitter that supplies half the light lowers $V_{oc}$ by about $(kT/q)\ln2=18$ mV at fixed $\eta$. Reflection at the front acts differently. If it lowers $Q$ by the same factor at every energy, $J_{sc}$ and $J_{em,0}$ fall together, $V_{rad}$ is unchanged, and any fall of $V_{oc}$ comes through $\eta$. Heating also lowers the voltage. At 330 K, with the gap reduced by 0.35 meV/K and lifetime, Auger coefficient and diffusivity held fixed, $V_{oc}$ falls by 36 mV to 508 mV. Of this, 24 mV is a fall of $V_{rad}$ and 12 mV a growth of the logarithmic term.

An exponential absorption tail with a characteristic energy of 10 meV, joined to the square-root edge 5 meV above the gap where the slopes match, lowers $V_{rad}$ by 7.6 mV but $V_{oc}$ by 2.7 mV, since $\eta$ rises to 0.076. The first number depends on the join: at 2.5 or 10 meV above the gap it is 7.0 or 6.5 mV, while the fall of $V_{oc}$ is 2.6 mV. The electron density at open circuit is 2 % of the doping, which sets a scale of 0.5 mV for high injection; band filling has a scale of 0.2 mV. Bose statistics change the emission by 0.02 %. An emitter of emissivity 0.9 also reflects up to a tenth of the luminescence back to the cell. This could raise $V_{rad}$ by at most 2.7 mV, and $V_{oc}$ by no more than about 0.2 mV, because little of the injected current leaves as light. Narrowing of the gap by doping is not included.

The bare logarithm fails in a second case: a cell that collects every photon above a gap of 0.25 eV and none below, at 300 K, facing a black emitter at 600 K, with $\eta=10^{-3}$ prescribed. Here $x=307$ and $\eta x=0.307$, so

$$V_{rad}=25.85\ \text{mV}\times\ln308=148\ \text{mV},\qquad V_{oc}=25.85\ \text{mV}\times\ln1.307=6.9\ \text{mV}.$$

The bare logarithm gives $148-179\approx-30$ mV. A negative value is impossible, since at $V=0$ the dark current vanishes and the cell still delivers $J_{sc}>0$. The Boltzmann form of the emission is not at fault: with Bose statistics the two voltages are 147.9 and 6.9 mV. The failure lies in dropping the 1 beside $\eta x$, which stands for the emission that the cell would have in equilibrium. The numerical output that follows lists the values used here.

## Table of computed values

```
Cell: gap 0.74 eV, width 2.0 um, T 300 K
Index 3.5, mirror 0.95, acceptors 2.0e+17 cm^-3
Absorption prefactor 3.50e+04 cm^-1 eV^-1/2
Lifetime 200 ns, Auger 1e-28 cm^6/s
Diffusivity 100 cm^2/s, back surface 100 cm/s
Junction loss width 0.10 um, J02 3.10e-06 A/cm^2
Band densities Nc 2.1e+17, Nv 7.7e+18 cm^-3
Emitter 1300 K, emissivity above gap 0.9
Intrinsic density 7.738e+11 cm^-3
Implied radiative coefficient 2.35e-10 cm^3/s
Thermal voltage 25.85 mV; per decade 59.53 mV
J_sc 1.4971 A/cm^2; J_em0 7.0482e-11 A/cm^2
J_sc/J_em0 2.1241e+10
External luminescence efficiency 0.06308
V_rad 614.74 mV
Loss kT/q ln(1/eta) 71.44 mV
V_oc by formula 543.30 mV
V_oc from illuminated cell 543.30 mV
Share of injected current, external emission: 6.31 %
Share of injected current, mirror absorption: 4.67 %
Share of injected current, defects in absorber: 42.87 %
Share of injected current, Auger: 34.29 %
Share of injected current, back surface: 4.28 %
Share of injected current, defects in junction: 7.58 %
Efficiency at 1 mA/cm^2 0.00612
V_oc if that efficiency were used 483.00 mV
Perfect mirror: eta 0.06710, V_oc 544.72 mV
Loss-free cell: eta 1.0000000, V_oc 614.55 mV
Photon exchange asymmetry 1.3e-16
Reciprocity mismatch, main cell 2.0e-15
Poor cell: lifetime 1 ns, diffusivity 5 cm^2/s, surface 1e5 cm/s
Poor cell at 0.897 eV: absorptance 0.9938, Q 0.5056
Poor cell reciprocity mismatch 1.9e-15
Same with one-way flow 1e5 cm/s 1.706
Poor cell: eta 7.860e-04, V_rad 620.66 mV
Poor cell V_oc: direct 435.85 mV, formula 435.85 mV
Poor cell photoluminescence efficiency 6.703e-04
Formula with that efficiency 431.73 mV
Electron density at V_oc 4.01e+15 cm^-3
High injection: n/N_A 0.0201, voltage scale 0.51 mV
Band filling: n/Nc 0.0191, voltage scale 0.17 mV
Bose correction to emission at V_oc 0.0209 %
Emitter reflection, upper bound: V_oc 0.16 mV, V_rad 2.72 mV
10 meV tail: V_rad 607.19 mV, eta 0.07610, V_oc 540.60 mV
At 330 K (gap -0.35 meV/K): V_rad 591.12 mV, eta 0.05314, V_oc 507.66 mV
Slab-number change 40 to 20: -0.0000 mV
Small gap 0.25 eV, emitter 600 K, eta 0.001
Small gap J_sc/J_em0 307.28, times eta 0.3073
Small gap V_rad 148.16 mV, with Bose emission 147.93 mV
Small gap V_oc 6.93 mV, with Bose emission 6.93 mV
Small gap V_oc by bare logarithm -30.42 mV
```
